\section*{Zero net current, not zero charge, sets a floating guard ring}

\section{The argument under comment}

The manuscript treats the edge of a reverse-biased junction: a p-type anode in n-type material, and beside it a p-type ring without a contact. Its argument has three steps.
\begin{enumerate}
\item No wire reaches the ring, so the ring keeps the charge it had when it was neutral.
\item By Gauss's law the flux of the electric field out of the ring is therefore zero.
\item The ring is an equipotential, and its potential is the one value at which this flux vanishes, as for an isolated piece of metal.
\end{enumerate}
Steps 2 and 3 follow from step 1. Step 1 is the fault. A missing wire removes one path for charge, but the ring's whole surface is a junction, and carriers cross it. The manuscript must answer two questions: what fixes the ring potential, and what charge does the ring then carry?

\section{What a floating ring does and does not conserve}

Let $S$ be a closed surface along the metallurgical boundary of the ring and $Q$ the charge inside it. Integrating $\partial\rho/\partial t+\nabla\cdot\mathbf J=0$ over the enclosed volume gives
\begin{equation}
\frac{dQ}{dt}=-\oint_S \mathbf J\cdot d\mathbf A ,\qquad
Q=\varepsilon\oint_S\mathbf E\cdot d\mathbf A .
\label{eq:balance}
\end{equation}
A steady state requires the first integral to vanish. It places no condition on the second. Nor need the current vanish at each point of $S$: current may enter at one face and leave at another.

Zero bias already refutes step 1. At each face the n side is depleted over a width $x_n$ and the p side over $x_p$, with $N_Dx_n=N_Ax_p$ because the field vanishes on both sides of the junction. In the depletion approximation the built-in potential is
\begin{equation}
V_{bi}=\frac{q}{2\varepsilon}\left(N_Dx_n^2+N_Ax_p^2\right)
=\frac{qN_Dx_n^2}{2\varepsilon}\left(1+\frac{N_D}{N_A}\right),
\end{equation}
where $x_p=N_Dx_n/N_A$ was inserted. The ring side of each face thus holds
\begin{equation}
N_Ax_p=N_Dx_n=\sqrt{\frac{2\varepsilon N_DV_{bi}}{q\,(1+N_D/N_A)}}
\label{eq:zerobias}
\end{equation}
acceptors per area without holes. The ring is negative in equilibrium, where all currents vanish. The same holds under bias while the ring still lies in neutral n material: it then follows the potential of that material, lower by $V_{bi}$, and keeps the charge (\ref{eq:zerobias}) on each face.

\section{The barrier between ring and anode}

The case of interest begins when the gap between anode and ring is depleted. I take a layered model first: anode, gap of width $s$, ring and outer n region are plane layers normal to $x$. The anode face is at $x=0$, and the anode is doped like the ring, so that differences of electrostatic potential between their neutral interiors are also differences of hole quasi-Fermi potential. The anode potential is zero, that of the ring core is $V$, and that of the neutral n region is $U$, built-in part included. I assume $N_A\gg N_D$ and neglect the potential drops inside the ring at its inner face and inside the anode. I also assume that the gap stays free of electrons. In strictly plane layers the crest found below is a closed well, which electrons generated in the gap could fill; beside a ring of finite depth they drain from the crest to the neutral n region.

In the gap $\psi''=-qN_D/\varepsilon$, with $\psi(0)=0$ and $\psi(s)=V$. Hence
\begin{equation}
\psi(x)=\frac{V}{s}x+\frac{qN_D}{2\varepsilon}\,x(s-x),\qquad
V_{pt}\equiv\frac{qN_Ds^2}{2\varepsilon}.
\end{equation}
The slope $V/s+(qN_D/2\varepsilon)(s-2x)$ vanishes at $x_c=\tfrac{s}{2}(1+V/V_{pt})$. The crest therefore lies at a distance
\begin{equation}
x_m=s-x_c=\frac{s}{2}\left(1-\frac{V}{V_{pt}}\right)
\end{equation}
from the ring. Since the slope is zero at the crest and the curvature is constant, the crest is higher than the ring by
\begin{equation}
\phi=\frac{qN_D}{2\varepsilon}x_m^2=V_{pt}\frac{x_m^2}{s^2}
=\frac{V_{pt}}{4}\left(1-\frac{V}{V_{pt}}\right)^2,\qquad 0<V<V_{pt}.
\label{eq:barrier}
\end{equation}
This is the barrier that keeps holes in the ring. At $V=V_{pt}$ the crest reaches the ring face, and for larger $V$ the potential falls all the way from ring to anode. The barrier is then zero; the square in (\ref{eq:barrier}) must not be continued into that range.

\section{The current that leaves the ring}

Let $J_{out}$ be the hole current density from ring to anode, counted positive in that direction. With $D=\mu V_t$ and $V_t=k_BT/q$, drift and diffusion combine to
\begin{equation}
J_{out}=qD\left(\frac{dp}{dx}+\frac{p}{V_t}\frac{d\psi}{dx}\right)
=qD\,e^{-\psi/V_t}\frac{d}{dx}\left(p\,e^{\psi/V_t}\right).
\end{equation}
Without generation or recombination of these holes in the gap, $J_{out}$ is constant. Multiplying by $e^{\psi/V_t}$ and integrating gives
\begin{equation}
J_{out}\int_0^s e^{\psi/V_t}dx=qD\left[p(s)e^{V/V_t}-p(0)\right]\simeq qD\,p_0\,e^{V/V_t}.
\end{equation}
Here $p(s)=p_0$ is the hole density of the ring core, and the anode term is smaller by about $e^{-V/V_t}$. Around the crest the potential is
\begin{equation}
\psi=V+\phi-\frac{V_t}{2L_D^2}(x-x_c)^2,\qquad L_D=\sqrt{\frac{\varepsilon V_t}{qN_D}} .
\end{equation}
If $\phi\gg V_t$, both ends of the gap lie many $L_D$ from the crest. The limits may then be moved to infinity, and the integral is $\sqrt{2\pi}\,L_D\,e^{(V+\phi)/V_t}$. The result is
\begin{equation}
J_{out}=J_0e^{-\phi/V_t},\qquad J_0=\frac{qDp_0}{\sqrt{2\pi}\,L_D}.
\label{eq:current}
\end{equation}

\section{The steady potential}

The outer junction of the ring is reverse biased. Of a pair generated on the n side of its depletion region, the hole enters the ring; of a pair generated on the p side, the electron leaves it. Either way each pair makes the ring more positive by one elementary charge. Let $J_g$ be the resulting current density into the ring, taken as given. In the layered model the two faces have equal areas, so (\ref{eq:balance}) becomes $J_g=J_{out}$, and
\begin{equation}
\phi_*=V_t\ln\frac{J_0}{J_g}.
\end{equation}
Since $V<V_{pt}$, the positive root of (\ref{eq:barrier}) applies, $1-V/V_{pt}=2\sqrt{\phi_*/V_{pt}}$, and
\begin{equation}
V_*=V_{pt}-2\sqrt{\phi_*V_{pt}} .
\label{eq:vstar}
\end{equation}
This answers the first question within the model, provided that $V_*$ is positive and large against $V_t$, which requires $\phi_*<V_{pt}/4$. For narrower gaps the holes coming from the anode can no longer be neglected. The outer junction must also be reverse biased, $U-V_*>V_{bi}$; at lower $U$ the ring still follows $U-V_{bi}$, even when the gap is already depleted (with the numbers below, for $U$ between about 14 and 23 V). In plane layers the gap and its doping set the scale, $U$ does not enter, and leakage enters through a logarithm. When $J_g$ approaches $J_0$, the barrier is no longer large against $V_t$ and (\ref{eq:current}) fails. When $J_g$ becomes very small, the balance still exists on paper, but the time needed to reach it grows, as shown below.

\section{The charge that goes with it}

On the ring side of the crest the donors over $x_m$ produce $\psi'(s)=-qN_Dx_m/\varepsilon$, so $E_x=+qN_Dx_m/\varepsilon$ at the inner face. At the outer face the potential rises towards the neutral n region, and $E_x=-qN_DW_{out}/\varepsilon$. The outward flux per area is $\varepsilon(E_x^{outer}-E_x^{inner})$, hence
\begin{equation}
\sigma=-qN_D\left(x_m+W_{out}\right),\qquad
W_{out}=\sqrt{\frac{2\varepsilon(U-V)}{qN_D(1+N_D/N_A)}} .
\label{eq:sigma}
\end{equation}
The width follows from the steps that led to (\ref{eq:zerobias}), with $V_{bi}$ replaced by $U-V$. Both faces contribute with the same sign, because field lines from donors on either side end on the ring. They end on acceptors in thin rims from which the holes have gone. The core remains neutral and equipotential, so the ring resembles metal in that respect while its total charge is not zero.

\section{What the zero-charge condition would require}

The manuscript's condition can be solved in the same model. Write $a=qN_D/2\varepsilon$ and let $W'$ be the outer depletion width. Zero charge means equal slopes of $\psi$ at the two faces:
\begin{equation}
\frac{V_0}{s}-as=2aW'\quad\Longrightarrow\quad V_0=as^2+2asW'.
\end{equation}
For a metal-like island without rims the outer drop is $aW'^2$, so $U=V_0+aW'^2=a(s+W')^2$. With $W=\sqrt{U/a}$, the depletion width without any island, this gives $W'=W-s$ and
\begin{equation}
V_0=U-a(W-s)^2=a(2Ws-s^2).
\end{equation}
The island simply takes the potential that the undisturbed junction has at $x=s$. Now subtract $V_{pt}=as^2$:
\begin{equation}
V_0-V_{pt}=2as(W-s)>0\quad\text{for } W>s .
\label{eq:contradiction}
\end{equation}
Whenever the undisturbed depletion region would extend beyond the position of the ring, a neutral ring has no barrier against the loss of its holes. They flow to the anode, the ring becomes negative, its potential falls below $V_{pt}$, and a barrier builds up until outflow equals leakage. Zero charge is thus not a steady state of a p ring fed by leakage. It is the right condition for an island that started neutral and is enclosed by an insulator. What matters is the exchange of carriers, not whether the island is metal.

\section{Stability and the time to reach balance}

If $V$ changes slowly enough for (\ref{eq:current}) to hold at each instant, $d\sigma/dt=J_g-J_0e^{-\phi(V)/V_t}$. From (\ref{eq:sigma}), with $dx_m/dV=-s/2V_{pt}=-\varepsilon/(qN_Ds)$ and, for $N_D\ll N_A$, $dW_{out}/dV\simeq-\varepsilon/(qN_DW_{out})$, the capacitance per area is
\begin{equation}
C=\frac{d\sigma}{dV}=\frac{\varepsilon}{s}+\frac{\varepsilon}{W_{out}} .
\end{equation}
Equation (\ref{eq:barrier}) gives $d\phi/dV=-\tfrac12(1-V/V_{pt})=-\sqrt{\phi/V_{pt}}$. For a small displacement $\delta$ from $V_*$ the outflow is therefore $J_g(1+\sqrt{\phi_*/V_{pt}}\,\delta/V_t)$, and
\begin{equation}
C\dot\delta=-\frac{J_g}{V_t}\sqrt{\frac{\phi_*}{V_{pt}}}\,\delta,
\qquad \tau=\frac{CV_t}{J_g}\sqrt{\frac{V_{pt}}{\phi_*}} .
\end{equation}
The balance is stable, and $\tau$ grows nearly as $1/J_g$.

\section{Numbers for a silicon carbide edge}

Take rough values for 4H-SiC: $N_D=8\times10^{15}\,\mathrm{cm^{-3}}$, $N_A=10^{18}\,\mathrm{cm^{-3}}$, relative permittivity 9.7, hole mobility $100\,\mathrm{cm^2/Vs}$, $s=2\,\mu$m, $U=200$ V, 300 K and $J_g=1\,\mathrm{nA/cm^2}$. With all acceptors ionized, $p_0=N_A$. Then $V_{pt}=29.85$ V, $L_D=41.6$ nm and $J_0=3.97\times10^4\,\mathrm{A/cm^2}$, so that
\begin{align}
\phi_*&=0.02585\,\mathrm{V}\times\ln(3.97\times10^{13})=0.81\ \mathrm V,\\
V_*&=29.85\,\mathrm V-2\sqrt{0.8095\times29.85}\,\mathrm V=20.0\ \mathrm V .
\end{align}
The crest is $0.329\,\mu$m from the ring, about eight $L_D$, as the derivation needs. With $W_{out}=4.892\,\mu$m the uncompensated sheet is
\begin{equation}
8\times10^{15}\times(0.329+4.892)\times10^{-4}\,\mathrm{cm^{-2}}=4.18\times10^{12}\ \mathrm{cm^{-2}},
\end{equation}
or $\sigma=-0.67\,\mu\mathrm{C/cm^2}$. At zero bias, with $V_{bi}=2.98$ V, each face already exposes $5.0\times10^{11}\,\mathrm{cm^{-2}}$.

These results were tested without the depletion approximation, by solving Poisson's equation with mobile holes and electrons and seeking the $V$ at which the integrated hole current equals $J_g$. With $\psi=0$ held at the anode face, this gave 20.2 V (the drop of about 0.2 V inside the anode raises it to 20.4 V) and $4.17\times10^{12}\,\mathrm{cm^{-2}}$, with holes and acceptors equal in the ring core. The crest current was tested separately on a grid at a barrier of 0.4 V; it agreed with (\ref{eq:current}) to about one part in $10^5$.

The zero-charge condition would give, with $W=5.177\,\mu$m and $a=V_{pt}/s^2=7.46\,\mathrm{V/\mu m^2}$,
\begin{equation}
V_0=200\,\mathrm V-7.46\times(3.177)^2\,\mathrm V\simeq125\ \mathrm V,
\end{equation}
far above $V_{pt}$, as (\ref{eq:contradiction}) demands.

The relaxation time is $\tau=0.95$ s, but large displacements are very unequal. Starting at 5.0 V, the ring needs about 84 s to come within 1 V of balance (85 s on the coarse time grid of the output). Almost all of this is charging at the leakage rate: a mean $C\simeq6.0\,\mathrm{nF/cm^2}$ times 14 V, divided by $1\,\mathrm{nA/cm^2}$. Starting at 28.4 V, it needs 2.6 ms. One volt above balance the barrier is still only 0.65 V, and the outflow is about 400 times $J_g$. Holes leave fast and return slowly. When $U$ rises at 200 V/$\mu$s, the ring therefore stays within about 4 V of the steady value. When $U$ falls within microseconds, leakage cannot resupply the holes, and $V$ drops at nearly constant charge; a fall to 100 V leaves it near $-11$ V. If $U$ falls below about 75 V, the drop ends when the anode injects holes, which in this model sets in between about $-20$ and $-25$ V. Between these limits the ring does not follow the steady value, and its charge depends on its history.

\section{A ring of finite depth}

A real ring does not cut the n region into layers. I therefore also solved a two-dimensional section with a ring $3\,\mu$m wide and $0.8\,\mu$m deep, treated as an equipotential, a free depletion boundary and no field leaving through the surface. Gap, doping and $U$ were held fixed, and the barrier was set to the same 0.81 V.

The steady potential is about 70 V; doubling the grid spacing changes it by about 1 V. Unlike the layered value it depends on $U$: about 51 V at $U=100$ V and about 100 V at $U=400$ V. The equipotential treatment omits the depleted rims of anode and ring; at $N_A=10^{18}\,\mathrm{cm^{-3}}$ they raise the potential by about 6 V and lower the magnitude of the ring charge by about 5\,\%. The layered value of 20 V is thus too low by a factor of about 3.5. The sign of this shift follows from Poisson's equation at the surface,
\begin{equation}
\frac{\partial^2\psi}{\partial x^2}=-\frac{qN_D}{\varepsilon}-\frac{\partial^2\psi}{\partial y^2}.
\end{equation}
With $\partial\psi/\partial y=0$ at the surface and $\psi$ rising with depth $y$ towards the cathode, the last derivative is positive. The surface potential is then more strongly curved than donors alone would make it, by a factor of about 2 at the crest and about 3.5 in the middle of the gap, and $V$ must be higher before the barrier falls to $\phi_*$. The solution was tested for the escape path: no route on which the potential stays below its value at the surface crest joins ring and anode.

The ring carries about $-300$ pC per cm of its length ($-302$ on the $0.1\,\mu$m grid, under 1\,\% less in magnitude on finer ones), or $1.9\times10^9$ uncompensated acceptors per cm. This is 7.8\,\% of the $10^{18}\times3\times10^{-4}\times0.8\times10^{-4}=2.4\times10^{10}$ acceptors per cm in the ring. Zero charge would put the ring near 189 V, and there the barrier was found to be absent, as in the layers. Geometry changes the potentials greatly; the criterion and the sign of the charge stay the same. Emitting and collecting areas now differ, which shifts $\phi_*$ by $V_t$ times the logarithm of their ratio. A factor of ten in current moves the potential by about 0.4 V.

\section{How far the numbers carry over}

Doping, gap and depth are of the order used in 4H-SiC terminations for about a kilovolt. The bias is far below such a rating, and such devices use many rings or another extended termination, so 70 V is not a prediction for a particular product. The leakage is an assumed value that stands for defects and surfaces; a factor of $10^3$ either way moves the layered $V_*$ by about 1 V. Of the neglected effects estimated here, surface charge is the largest: a positive surface charge of $5\times10^{11}\,\mathrm{cm^{-2}}$ raises the two-dimensional potential by about 30 V. The 20 V in the output comes from the $0.2\,\mu$m grid, which does not resolve the crest once this charge has moved it to about $0.1\,\mu$m from the ring. Letting the field leave through the surface acts the other way: air above it lowers the potential by about 5 V, and a thick oxide by about 15 V. A spacing rule derived for a clean surface therefore holds only if the interface charge is small; a larger charge must be known and included in the derivation.

The following corrections, estimated in the layered model only, are smaller. In the layered model, with everything else held fixed, an acceptor level of 0.2 eV lowers the core hole density to $5.1\times10^{16}\,\mathrm{cm^{-3}}$ (compensation by the donors neglected) and moves $V_*$ from 20.0 to 20.5 V. A temperature of 450 K at equal leakage and mobility gives 17.8 V (real leakage rises with temperature, and an activation energy of about 0.8 eV would cancel this shift), and a relative permittivity of 10.0, to gauge anisotropy, gives 19.3 V. A cylindrical estimate of the field at the ring's outer corner, with the radius set equal to the depth of $0.8\,\mu$m, is 1.4 MV/cm, against a rough breakdown field of 2.5 MV/cm. Sharper corners narrow this margin and can remove it: the same estimate gives 2.0 MV/cm at a radius of $0.4\,\mu$m and 3.0 MV/cm at $0.2\,\mu$m, and in the rectangular section the field is about 1.8 MV/cm at $0.05\,\mu$m from the corners of both ring and anode. At higher bias, or already at 200 V for a corner radius near $0.2\,\mu$m, avalanche would supply carriers to the ring, and $J_g$ could no longer be taken as given.

\section{Requested correction}

The condition $\oint\mathbf E\cdot d\mathbf A=0$ should be replaced by $\oint\mathbf J\cdot d\mathbf A=0$ for the steady state, with the ring charge computed afterwards from Gauss's law. For switching, the manuscript should integrate (\ref{eq:balance}) in time and state the initial charge. The values used here are listed in the numerical output below.

\section*{Values computed for the example and the checks}
\begin{verbatim}
donors ND = 8.0e+15 cm^-3, acceptors NA = 1.0e+18 cm^-3
gap = 2.0 um, ring 3.0 um wide, 0.8 um deep
relative permittivity = 9.7, T = 300 K, Vt = 0.02585 V
hole mobility = 100 cm^2/(V s)
total potential U = 200 V, leakage Jg = 1.0 nA/cm^2
-- layered model --
punch-through voltage Vpt = 29.85 V
Debye length = 41.6 nm
current prefactor J0 = 3.970e+04 A/cm^2
crest current at 0.4 V barrier: formula 7.5701e-03 A/cm^2
crest current at 0.4 V barrier: grid    7.5702e-03 A/cm^2
steady barrier phi = 0.8095 V, crest distance xm = 0.329 um
steady ring potential: formula 20.02 V, Poisson 20.24 V
outer depletion width = 4.892 um
uncompensated acceptors: formula 4.177e+12 cm^-2
uncompensated acceptors: Poisson 4.167e+12 cm^-2
ring charge per area = -0.669 uC/cm^2
holes/acceptors in ring core = 1.00000
built-in potential = 2.98 V
zero-bias sheet per face: formula 5.034e+11 cm^-2
zero-bias sheet per face: Poisson 4.989e+11 cm^-2
undisturbed depletion width W = 5.177 um
zero-charge island potential = 124.68 V
change of V for ten times the leakage = +0.37 V
relaxation time tau = 0.95 s
remaining part of small kick after tau = 0.363
from 28.4 V down to within 1 V: 2.6 ms
from 5.0 V up to within 1 V: 85 s
-- two-dimensional section --
steady ring potential = 69.7 V (0.2 um grid: 68.6 V)
zero-charge island potential = 188.7 V
ring charge per length = -301.6 pC/cm
uncompensated acceptors per length = 1.883e+09 cm^-1
share of ring acceptors = 7.84 %
change of V for ten times the current = +0.44 V
-- neglected effects --
surface charge 5e+11 cm^-2 shifts 2D potential by +19.8 V
core holes with 0.2 eV acceptors = 5.09e+16 cm^-3
layered V with those core holes = 20.50 V
layered V at 450 K, same leakage = 17.77 V
layered V with relative permittivity 10.0 = 19.27 V
corner field, cylinder estimate = 1.40 MV/cm
rough breakdown field = 2.5 MV/cm
log10 of band-to-band tunnelling factor = -68
degeneracy measure NA/Nv = 0.040
\end{verbatim}
